# Choosing the gain of a one-edge optical-correction loop

A slot of half-width 25.0 nm is drawn on a mask, and its image prints with a half-width of 32.88 nm. The obvious remedy is to pull the mask edge in by the 7.88 nm by which the printed edge is out. The edge then lands 0.37 nm too far in. Repeating the remedy gives errors of $+0.21$, $-0.11$, $+0.06$ nm: each update overcorrects and leaves about half the previous error with the opposite sign. An impatient user who moves the mask by 1.4 times the error gets $7.88,\,-7.51,\,7.46,\,-7.31,\,7.29$ nm, which is hardly a correction at all. A cautious user who moves it by 0.2 times the error needs 22 updates to come within 0.01 nm.

All three assume something about how far the printed edge moves when the mask edge moves. The scheme has to be built on that response.

## The loop and its error

Let $m$ be the mask edge position, measured outward from the slot centre and expressed at wafer scale, so that the reduction of the lens is already divided out. Let $P(m)$ be the printed edge position and $T$ its target. The loop is

$$m_{k+1}=m_k-g\,e_k,\qquad e_k=P(m_k)-T,$$

with a fixed gain $g$. Suppose that a mask position $m^*$ with $P(m^*)=T$ exists and that $P$ is twice continuously differentiable near it. The mask error enhancement is the slope

$$M=P'(m^*).$$

It must be taken for the mask move that the loop makes. Here, at first, both edges of the slot move outward or inward together, so one number $m$ describes the mask.

Write $d_k=m_k-m^*$. Subtracting $m^*$ from the update and using $T=P(m^*)$ gives

$$d_{k+1}=d_k-g\,[P(m_k)-P(m^*)].$$

By the mean value theorem the bracket equals $P'(\xi_k)\,d_k$ for some $\xi_k$ between $m^*$ and $m_k$. Hence

$$d_{k+1}=[1-gP'(\xi_k)]\,d_k .$$

If $|1-gM|<1$, continuity of $P'$ supplies an interval centred on $m^*$ in which $|1-gP'|\le\rho<1$. A start inside it stays inside, and $|d_k|\le\rho^k|d_0|\to0$. As $m_k\to m^*$, so does $\xi_k$, and the ratio $d_{k+1}/d_k$ tends to $1-gM$. The condition $|1-gM|<1$ means $-1<1-gM<1$, or

$$0<gM<2 .$$

If $gM<0$ or $gM>2$, the same argument gives an interval in which $|1-gP'|\ge\rho>1$. Every nonzero error there grows until the mask leaves the interval, so $m^*$ repels. For $gM<0$ the mask moves the wrong way. For $gM>2$ it moves the right way, but by more than twice the distance needed.

The end $gM=0$ covers two cases. With $g=0$ the mask never moves. With $M=0$ the printed edge does not respond at first order, and the linear factor of 1 decides nothing.

## What happens at unit product

At $gM=1$ the linear factor vanishes, so it is loose to speak of the fastest linear convergence: the convergence is no longer linear. Taylor's formula gives

$$P(m_k)-T=Md_k+\tfrac12P''d_k^2+o(d_k^2),$$

with $P''$ taken at $m^*$. Inserting this with $g=1/M$ cancels the term in $d_k$ and leaves

$$d_{k+1}=-\frac{P''}{2M}\,d_k^2+o(d_k^2).$$

The number of correct digits roughly doubles per update once the error is small, and grows faster still if $P''=0$. This is Newton's method with the slope frozen at its value at the solution.

In practice $M$ is estimated. If $g=1/M_{\rm est}$, the factor is $1-M/M_{\rm est}$. The loop is locally stable when $M_{\rm est}>M/2$, for positive $M$. Overestimating $M$ makes the loop slow. Underestimating it makes the loop oscillate, and by more than a factor of two makes it unstable.

## Where the enhancement comes from

Take slots repeated with pitch $p=100$ nm, light of wavelength $\lambda=193$ nm and numerical aperture $\mathrm{NA}=1.35$. The mask is treated as thin, and the light as a scalar wave in focus. With $q=2\pi/p$, the slot open from $-m$ to $m$ has diffraction amplitudes

$$a_0=\frac1p\int_{-m}^{m}dx=\frac{2m}{p},\qquad a_1=\frac1p\int_{-m}^{m}\cos(qx)\,dx=\frac{\sin(qm)}{\pi}.$$

In units of the pupil radius, neighbouring orders are $\lambda/(p\,\mathrm{NA})=1.43$ apart. A dipole source has two small poles, here centred at $\pm0.715$ with radius 0.10. Light from the right pole puts order 0 at $0.715$ and order $-1$ at $-0.715$; the next orders lie near $\pm2.14$ and are blocked. The left pole is the mirror case. Each pole gives $|a_0+a_1e^{\mp iqx}|^2$, and both squares are equal, so the image relative to a large clear field is

$$I(x)=a_0^2+a_1^2+2Va_0a_1\cos(qx).$$

The visibility $V$ is 1 in the ideal case and will later carry the loss of contrast.

The resist opens where $I\ge I_{\rm th}$, with $I_{\rm th}=0.20$. Setting $I(P)=I_{\rm th}$ and solving for the cosine gives

$$P(m)=\frac1q\arccos\frac{I_{\rm th}-a_0^2-a_1^2}{2Va_0a_1},$$

provided the fraction lies between $-1$ and 1. For the drawn mask, $a_0=0.5$ and $a_1=1/\pi=0.318$. The fraction is $(0.20-0.25-0.101)/0.318=-0.475$, which gives the 32.88 nm of the opening.

The target is $T=25$ nm $=p/4$, where $\cos(qT)=0$. The corrected mask therefore satisfies $a_0^2+a_1^2=I_{\rm th}$, whose solution is $m^*=17.35$ nm, with $a_0=0.3469$ and $a_1=0.2822$. Indeed $0.1203+0.0796=0.200$.

For the slope, differentiate $I(P(m),m)=I_{\rm th}$ with respect to $m$:

$$\frac{\partial I}{\partial m}+\frac{\partial I}{\partial x}P'=0 .$$

At the target the cosine is zero and the sine is one, so

$$\frac{\partial I}{\partial m}=2a_0a_0'+2a_1a_1',\qquad \frac{\partial I}{\partial x}=-2Vq\,a_0a_1 .$$

The amplitudes have derivatives $a_0'=2/p$ and $a_1'=(q/\pi)\cos(qm)=(2/p)\cos(qm)$. Since $q=2\pi/p$, the factors $2/p$ cancel:

$$M=\frac{a_0+a_1\cos(qm^*)}{\pi V a_0a_1}.$$

Here $\cos(qm^*)=0.4625$, and

$$M=\frac{0.3469+0.1305}{\pi(0.3469)(0.2822)}=1.552 .$$

A finite difference of the edge found from a full sum over source points, with mask amplitudes obtained by quadrature, also gives 1.552.

The naive gain of 1 does have a home in this model. If the threshold is raised to $1/4+1/\pi^2=0.351$, the drawn slot prints to size, and $m^*=p/4$. Then $a_0=1/2$, $a_1=1/\pi$, $\cos(qm^*)=0$, and the formula gives $M=1$ for $V=1$. The overcorrection in the example comes with the lower threshold, which calls for a narrower mask slot.

## Choosing the gain

For $M=1.552$ the stability limit is $g=2/M=1.288$ and the locally best gain is $1/M=0.644$. The table starts each loop from the drawn mask and counts updates until $|e_k|<0.01$ nm.

| $g$ | $gM$ | $1-gM$ | updates |
|---|---|---|---|
| 0.200 | 0.310 | 0.690 | 22 |
| 0.400 | 0.621 | 0.379 | 9 |
| 0.644 | 1.000 | 0.000 | 4 |
| 1.000 | 1.552 | −0.552 | 8 |
| 1.200 | 1.863 | −0.863 | 40 |

At $g=0.644$ the errors are 7.885, 3.334, 0.640, 0.022 and 0.00003 nm. To compare them with the quadratic law, replace $d$ by $e/M$, which is valid for small errors. The law becomes $e_{k+1}\approx-P''e_k^2/(2M^2)$. With $P''=-0.253$ nm$^{-1}$ the coefficient is 0.0525 nm$^{-1}$. From 0.640 nm it predicts 0.0215 nm, against 0.0220 nm found.

The first update tells a different story. With $g=1$ it leaves an error of only $-0.37$ nm, while the locally best gain leaves 3.33 nm. The reason is the curvature of $P$. Between the drawn mask and $m^*$ the mean slope is

$$\frac{7.885}{25-17.346}=1.03,$$

so a gain near 1 nearly hits the solution from that particular start. Near the solution the slope is 1.55, and the same gain overshoots. The gain $1/M$ is best for the final approach, and need not be best for the first step.

This suggests a first update with $g=1$ and later ones with $g=1/M$. The first puts the mask at $25-7.885=17.115$ nm, so $d=-0.231$ nm. The quadratic law, with $-P''/(2M)=0.0815$ nm$^{-1}$, then gives $d\approx0.0815\times0.231^2=0.0043$ nm, or an edge error of about 0.007 nm after two updates. Iterating the two updates gives 0.0069 nm.

## The edge of stability

At $gM=2$ the linear factor is $-1$, and the linear test is silent. Assume now that $P$ has four continuous derivatives, and expand one update as

$$f(d)=-d+ad^2+bd^3+O(d^4),\qquad a=-\frac{gP''}{2},\quad b=-\frac{gP'''}{6}.$$

The error changes sign each time, so two updates must be combined. To third order, $f^2=d^2-2ad^3$ and $f^3=-d^3$, where these are powers of $f(d)$. Therefore

$$f(f(d))=(d-ad^2-bd^3)+a(d^2-2ad^3)-bd^3+O(d^4).$$

The quadratic terms cancel, leaving

$$f(f(d))=d-2c\,d^3+O(d^4),\qquad c=a^2+b .$$

For $c>0$ the error still shrinks, but slowly. Since $(d-2cd^3)^{-2}\approx d^{-2}+4c$, the quantity $1/d^2$ grows by $4c$ per pair of updates. For $c<0$ small errors grow.

In the example $P'''=0.0775$ nm$^{-2}$. With $g=1.288$, $a=0.163$ nm$^{-1}$ and $b=-0.0166$ nm$^{-2}$, so $c=0.0099$ nm$^{-2}$. Direct iteration over 4000 updates from $d=0.02$ nm gives 0.0099 nm$^{-2}$ as well. At this rate, halving an error of 0.02 nm requires $1/d^2$ to rise from 2500 to 10,000 nm$^{-2}$, which takes about $2\times7500/(4\times0.0099)\approx380{,}000$ updates. The loop converges at the limit, but is useless there.

Just above the limit let $gM=2+\mu$ with small $\mu>0$. The linear term becomes $-(1+\mu)d$. Look for two mask errors $s+A$ and $s-A$ that the loop exchanges. Adding the two exchange conditions gives, at leading order, $-2s+2aA^2=2s$, hence $s=aA^2/2$. Subtracting them and dividing by $2A$ gives

$$-(1+\mu)+2as+bA^2=-1 .$$

Inserting $s$ yields $(a^2+b)A^2=\mu$, or

$$A=\sqrt{\mu/c}.$$

For $gM=2.005$ this predicts 0.710 nm. A loop started 0.3 nm from $m^*$ alternates, after 6000 updates, between two masks whose positions differ by twice 0.713 nm. As long as the mask is not rounded to a grid inside the loop, steady flipping between two masks is thus a sign of excessive gain, and here the cure is to reduce $g$. The formula is for small $\mu$; it should not be stretched to the opening's $g=1.4$, where $gM=2.17$.

## A distant start can still fail

Stability at $m^*$ says nothing about a large first step. Take $g=1.2$, for which $gM=1.86$ is inside the stable range, and start at $m=34.5$ nm. The next mask half-width is 10.52 nm, and that slot does not print. The brightest point of the image is the slot centre, where $I=(a_0+a_1)^2$ for $V=1$. Printing therefore requires

$$\frac{2m}{p}+\frac{\sin(qm)}{\pi}\ge\sqrt{I_{\rm th}},$$

which here means $m\ge11.69$ nm. Below that there is no printed edge, and the loop has no error to work with. There is also an upper limit: once $(a_0-a_1)^2>I_{\rm th}$, here above 35.15 nm, neighbouring slots merge, and a start just above 11.69 nm can jump past it.

A cap on the mask move per update guards against such a jump if it is smaller than the distance from $m^*$ to the printing limit, here 5.65 nm: a mask wider than $m^*$ then cannot jump past the limit. It leaves the local convergence factor unchanged, because near the solution the moves are smaller than any fixed cap.

## Two edges, two slopes

Suppose now that the two slot edges are corrected separately, with the same moves in every period. Count outward moves as positive. Mirror symmetry gives the linear response the form

$$J=\begin{pmatrix}\alpha&\beta\\ \beta&\alpha\end{pmatrix},$$

where $\alpha$ is the response to the edge's own move and $\beta$ the response to its partner's. Moving both edges outward together gives $\alpha+\beta=M$. Shifting the whole mask sideways is the move $(1,-1)$; it shifts the image equally, so $\alpha-\beta=1$. Adding and subtracting,

$$\alpha=\frac{M+1}{2}=1.276,\qquad \beta=\frac{M-1}{2}=0.276 .$$

If one edge moves while the other stays at its corrected place, the relevant slope is 1.276. With $g=1.4$ the factor is $1-1.4\times1.276=-0.787$, and iteration with the source-sum image gives $-0.786$. The loop converges. When both edges move together, the same gain gives $1-1.4\times1.552=-1.173$, and the solution repels. Quoting an enhancement without saying which edges move can therefore give the wrong verdict.

When both edges are updated at once, each from its own error, the deviations are multiplied by $1-gJ$. Its eigenvalues are $1-gM$ for width errors and $1-g$ for position errors. Stability needs both $0<gM<2$ and $0<g<2$; for $M>1$ the first is stricter. One gain cannot cancel both factors unless $M=1$. The smallest worst-case factor is reached when they are equal and opposite, $1-g=-(1-gM)$, so

$$g=\frac{2}{1+M}=0.784,\qquad |1-g|=\frac{M-1}{M+1}=0.216 .$$

At $g=1/M$ the width error would vanish at first order, but position errors would keep a factor of 0.356.

## Loss of contrast moves the limit

At the target $p/4$ the interference term vanishes. A reduced visibility thus leaves $m^*$ alone, but raises $M$ in proportion to $1/V$. A loop may then lose stability although the correct mask has not changed.

Gaussian resist blur of standard deviation $\sigma$ averages $\cos(qx)$ to $e^{-q^2\sigma^2/2}\cos(qx)$. For $\sigma=10$ nm, $V=0.821$ and $M=1.89$. Unit gain becomes unstable when $M/V=2$, with $M$ the ideal 1.552:

$$\sigma=\frac1q\sqrt{2\ln\frac2M}=11.3\ \text{nm}.$$

Unpolarised light is worse. In a resist of assumed index $n=1.70$ the two beams from the centre of a pole travel at angles $\pm\theta$, with $\sin\theta=\lambda/(2pn)=0.568$. Fields perpendicular to the plane of incidence are parallel to each other and interfere fully. Fields in that plane have a scalar product $\cos2\theta$. The mean is $V=(1+\cos2\theta)/2=\cos^2\theta=0.678$, so $M=2.29$ and the gain limit falls to 0.873. The naive gain of 1 is then unstable. Reflection and angle-dependent transmission are left out.

Blur acts linearly on the image, so the two visibilities multiply to 0.556 and give $M=2.79$. The gain $g=0.644$ chosen for the ideal image then has a factor $1-1/0.556=-0.80$: slow, but stable. In general, at this target, a gain $1/M$ set for $V=1$ remains stable as long as $V>1/2$.

The parameters belong to the regime of water-immersion ArF lithography, but are rounded. The pitch is relaxed compared with the two-beam limit $\lambda/(2\,\mathrm{NA})=71$ nm. The threshold is deliberately low, so the correction of 7.65 nm per edge is large. A blur of 10 nm is an assumed round value, and dipole exposures can use light polarised perpendicular to the plane of incidence, for which 2.29 is pessimistic. A defocus of 50 nm in water raises $M$ only to 1.58. Real masks also have thickness. As a crude substitute, a strip of complex width $-3+3i$ nm at each edge moves $m^*$ to 19.98 nm but leaves $M$ at 1.55. This outcome is largely built into the substitute: to first order the real part of the strip only shifts the edge, which moves $m^*$ and hardly changes the slope. It is weak evidence about real mask topography, for which full electromagnetic scattering and two-dimensional layouts would be needed.

The $M$ that controls the loop belongs to whatever supplies $P$. If that is a simulator without blur, the loop converges with the simulator's slope, even if the wafer's slope is larger. If measured wafers close the loop, the wafer's slope counts.

## The mask grid

Mask edges lie on a grid, here 0.25 nm at wafer scale. Rounding $m^*$ to 17.25 nm leaves an edge error of $-0.15$ nm, and half a grid step can cost 0.20 nm. The 0.01 nm criterion above concerns the unrounded mask.

Rounding inside the loop adds a penalty for low gain. From a grid point, a requested move smaller than 0.125 nm is rounded away, so the loop stalls once $g|e|<0.125$ nm. This bounds the error at a stall by $0.125/g$, which is 0.63 nm at $g=0.2$ and 0.19 nm at $g=1/M$. On this grid the loop with $g=0.2$ can stall at 17.75 nm with an error of 0.61 nm, while with $g=1/M$ it stops at 17.25 nm. With $g=1$, inside the stable range, it flips between 17.25 and 17.5 nm. It is therefore better to carry the unrounded mask position through the iteration and round once at the end.

## Table of computed values

```
wavelength: 193.0 nm
numerical aperture: 1.35
pitch: 100.0 nm
threshold / clear field: 0.20
target half-width T: 25.0 nm
dipole pole centre / NA: 0.7148
pole radius / NA: 0.10
printed half-width of drawn mask: 32.8846 nm
corrected mask half-width m*: 17.3464 nm
order amplitude a0 at m*: 0.3469
order amplitude a1 at m*: 0.2822
M from formula: 1.5523
M from Abbe finite difference: 1.5523
P'' at m*: -0.25293 1/nm
P''' at m*: 0.07747 1/nm^2
best local gain 1/M: 0.6442
gain limit 2/M: 1.2884
g=0.2000 gM=0.3105 factor=0.6895 updates=22
g=0.4000 gM=0.6209 factor=0.3791 updates=9
g=0.6442 gM=1.0000 factor=0.0000 updates=4
g=1.0000 gM=1.5523 factor=-0.5523 updates=8
g=1.2000 gM=1.8628 factor=-0.8628 updates=40
edge errors g=0.4000 (nm): 7.88464 5.24755 3.14239 1.62744 0.73578 0.30327
edge errors g=0.6442 (nm): 7.88464 3.33407 0.64026 0.02204 0.00003 0.00000
edge errors g=1.0000 (nm): 7.88464 -0.36552 0.20655 -0.11249 0.06259 -0.03443
edge errors g=1.4000 (nm): 7.88464 -7.50785 7.46493 -7.31241 7.29378 -7.22873
quadratic coefficient -P''/(2M): 0.08147 1/nm
marginal coefficient c: 0.009914 1/nm^2
measured growth/4 at gM=2: 0.009898 1/nm^2
two-cycle half-width, gM=2.005: 0.7128 nm
two-cycle predicted half-width: 0.7102 nm
slope of one edge moved alone: 1.2762
response to the other edge: 0.2762
two-edge eigenvalues: 1.0000 1.5523
one-edge-alone factor at g=1.4: -0.7864
smallest printing mask half-width: 11.6922 nm
distant start: 34.5 nm
next mask half-width at g=1.2: 10.5201 nm
blur sigma: 10.0 nm
blur: V=0.8209 M=1.8911
blur limit for g=1: 11.3299 nm
resist index (assumed): 1.70
unpolarised: V=0.6778 M=2.2903
unpolarised gain limit: 0.8732
water index (assumed): 1.44
defocus 50 nm: V=0.9805 M=1.5832
edge layer -3+3i nm: m*=19.9838 nm M=1.5502
mask grid, wafer scale: 0.25 nm
edge error at nearest grid point: -0.1508 nm
worst edge error for half a grid step: 0.1960 nm
```
